# Trap Number and Step Size from Threshold-Shift Statistics: verification in Python

```python
# Result under test: if a threshold shift is a sum of n exponential steps
# (mean eta) and n is Poisson (mean N), then the mean m and standard
# deviation s of the shift give eta = s^2/(2m) and N = 2m^2/s^2.
# Voltages of the statistical part and sheet_step are in mV; the other
# device quantities are in SI units.
# c2 = step variance / eta^2; fano = count variance / mean count.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, fsolve
from scipy.special import ive, gammaincc, gammaln
from scipy.stats import poisson, binom, gamma, norm

rng = np.random.default_rng(12345)
m, s = 40.0, 20.0


def infer(mean, variance, c2=1.0, fano=1.0):
    step = variance / (mean * (c2 + fano))
    return step, mean / step


eta, N = infer(m, s**2)


def density(v, count, step):
    """Continuous part of the shift density, scaled Bessel form."""
    root = np.sqrt(count * v / step)
    expo = -(np.sqrt(v / step) - np.sqrt(count))**2
    return np.exp(expo) * np.sqrt(count / (step * v)) * ive(1, 2 * root)


def raw_moment(k, count, step):
    top = step * (np.sqrt(count) + 9)**2
    mid = count * step
    f = lambda v: v**k * density(v, count, step)
    return (quad(f, 0, mid, epsabs=1e-11, epsrel=1e-11, limit=200)[0]
            + quad(f, mid, top, epsabs=1e-11, epsrel=1e-11, limit=200)[0])


# Bessel density against the explicit Poisson sum of gamma densities
orders = np.arange(1, 120)
for v in (0.5, 12.0, 40.0, 110.0):
    explicit = np.sum(poisson.pmf(orders, N) * gamma.pdf(v, orders, scale=eta))
    assert abs(density(v, N, eta) / explicit - 1) < 1e-9

# Normalization, moments and skewness by quadrature
p_zero = np.exp(-N)
assert abs(raw_moment(0, N, eta) + p_zero - 1) < 1e-8
m1, m2, m3 = [raw_moment(k, N, eta) for k in (1, 2, 3)]
sd_quad = np.sqrt(m2 - m1**2)
skew_quad = (m3 - 3 * m1 * m2 + 2 * m1**3) / sd_quad**3
skew = 1.5 * s / m
assert abs(m1 - m) < 1e-6 and abs(sd_quad - s) < 1e-6
assert abs(skew_quad - skew) < 1e-6


# Numerical inversion of the quadrature moments from distant starting points
def mismatch(logs):
    count, step = np.exp(logs)
    a, b = raw_moment(1, count, step), raw_moment(2, count, step)
    return [a / m - 1, (b - a * a) / s**2 - 1]


for start in ((5.0, 7.0), (12.0, 4.0)):
    found = np.exp(fsolve(mismatch, np.log(start), xtol=1e-10))
    assert np.allclose(found, [N, eta], rtol=1e-5)


# Simulation that draws every individual step
def simulate(counts, draw):
    owner = np.repeat(np.arange(len(counts)), counts)
    return np.bincount(owner, weights=draw(len(owner)), minlength=len(counts))


def exp_steps(k):
    return rng.exponential(eta, k)


shifts = simulate(rng.poisson(N, 1_000_000), exp_steps)
assert abs(shifts.mean() / m - 1) < 0.003
assert abs(shifts.var() / s**2 - 1) < 0.009
limit = 100.0
tail = np.sum(poisson.pmf(orders, N) * gammaincc(orders, limit / eta))
tail_gauss = norm.sf(limit, m, s)
tail_sim = np.mean(shifts > limit)
assert abs(tail_sim / tail - 1) < 0.06

# Other step laws and count statistics: gamma steps with binomial counts
sites, fill, c2_test = 16, 0.5, 0.5
other = simulate(rng.binomial(sites, fill, 400_000),
                 lambda k: rng.gamma(1 / c2_test, eta * c2_test, k))
eta_other, N_other = infer(other.mean(), other.var(), c2_test, 1 - fill)
assert abs(eta_other / eta - 1) < 0.015
assert abs(N_other / (sites * fill) - 1) < 0.015
equal = simulate(rng.poisson(4.0, 400_000), lambda k: np.full(k, 10.0))
eta_equal, N_equal = infer(m, s**2, c2=0.0)
assert abs(equal.mean() / m - 1) < 0.01 and abs(equal.std() / s - 1) < 0.01
assert np.allclose([eta_equal, N_equal], [10.0, 4.0])

# Independent loss of charged traps before readout leaves a Poisson count
keep = 0.6
before = np.arange(0, 150)
for n in (0, 3, 8, 15):
    thinned = np.sum(poisson.pmf(before, N / keep) * binom.pmf(n, before, keep))
    assert abs(thinned / poisson.pmf(n, N) - 1) < 1e-8


# Sampling error of the two estimates
def log_scatter(devices):
    groups = shifts.reshape(-1, devices)
    gm, gv = groups.mean(axis=1), groups.var(axis=1, ddof=1)
    return np.std(np.log(gv / (2 * gm))), np.std(np.log(2 * gm**2 / gv))


M = 100
rel_error = np.sqrt((2 + 2 / N) / M)
for devices, tol in ((100, 0.10), (400, 0.06)):
    expected = np.sqrt((2 + 2 / N) / devices)
    assert np.allclose(log_scatter(devices), expected, rtol=tol)
scatter_eta, scatter_N = log_scatter(M)
low, high = np.exp(-1.96 * rel_error), np.exp(1.96 * rel_error)

# Readout noise and device-to-device spread of the expected count
noise, spread = 3.0, 0.20
noisy = (shifts + rng.normal(0, noise, len(shifts))
         - rng.normal(0, noise, len(shifts)))
assert abs(noisy.var() / (s**2 + 2 * noise**2) - 1) < 0.009
local_N = N * rng.gamma(1 / spread**2, spread**2, 400_000)
mixed = simulate(rng.poisson(local_N), exp_steps)
assert abs(mixed.var() / (s**2 + (spread * m)**2) - 1) < 0.015
eta_noise, N_noise = infer(m, s**2 - 2 * noise**2)
eta_spread, N_spread = infer(m, s**2 - (spread * m)**2)

# Device scale: rough values for a small monolayer MoS2 transistor
q, kT = const.e, const.k * 300.0
length, width, eot, kappa_ox = 50e-9, 40e-9, 2e-9, 20.0
overdrive, mass, valleys = 0.5, 0.5 * const.m_e, 2
area = length * width
C_ox = 3.9 * const.epsilon_0 / eot
sheet_step = 1e3 * q / (C_ox * area)
trap_density = N / area
n_channel = C_ox * overdrive / q
dos = 2 * valleys * mass / (2 * np.pi * const.hbar**2)
C_q = q**2 * dos * (1 - np.exp(-n_channel / (dos * kT)))
u = q**2 / (area * (C_ox + C_q) * kT)


# Screened level shift against the nonlinear charge balance of gate and channel
def electrons(x):
    fermi = lambda e: 1 / (1 + np.exp(e - x))
    return dos * kT * quad(fermi, 0, 60, epsabs=1e-12, epsrel=1e-12)[0]


def gate_voltage(x, trapped):
    return x * kT / q + q * (electrons(x) + trapped) / C_ox


x0 = np.log(np.expm1(n_channel / (dos * kT)))
assert abs(electrons(x0) / n_channel - 1) < 1e-7
vg = gate_voltage(x0, 0.0)
x1 = brentq(lambda x: gate_voltage(x, 1 / area) - vg, x0 - 1, x0 + 1, xtol=1e-13)
assert abs((x0 - x1) / u - 1) < 0.03

# Count statistics with repulsion: stationary weights and rate equation
# (mean-field repulsion, many mostly empty trap sites, and trapped charge
# in the plane of the channel electrons: the limit of zero separation)
levels = np.arange(0, 61)


def repelled(log_rate):
    w = levels * log_rate - gammaln(levels + 1) - u * levels * (levels - 1) / 2
    w = np.exp(w - w.max())
    return w / w.sum()


log_rate = brentq(lambda a: repelled(a) @ levels - N, 0, 6)
prob = repelled(log_rate)
fano_rep = (prob @ levels**2 - (prob @ levels)**2) / (prob @ levels)
capture = np.exp(log_rate - u * levels)
capture[-1] = 0.0
rates = np.diag(capture[:-1], -1) + np.diag(levels[1:].astype(float), 1)
rates -= np.diag(capture + levels)
system = np.vstack([rates, np.ones(len(levels))])
target = np.append(np.zeros(len(levels)), 1.0)
stationary = np.linalg.lstsq(system, target, rcond=None)[0]
assert np.max(np.abs(stationary - prob)) < 1e-8
assert abs(fano_rep * (1 + N * u) - 1) < 0.02 and fano_rep < 1
eta_rep, N_rep = infer(m, s**2, fano=fano_rep)

# Oxide field and direct tunnelling through the full oxide
thickness = eot * kappa_ox / 3.9
field = q * n_channel / (kappa_ox * const.epsilon_0)
decay = np.sqrt(2 * 0.2 * const.m_e * 2.0 * q) / const.hbar
log_tunnel = -2 * decay * thickness / np.log(10)

print(f"Mean shift: {m:.1f} mV")
print(f"Standard deviation of shift: {s:.1f} mV")
print(f"Variance of shift: {s**2:.1f} mV^2")
print(f"Variance over mean: {s**2 / m:.2f} mV")
print(f"Inferred mean step: {eta:.3f} mV")
print(f"Inferred mean trap number: {N:.3f}")
print(f"Variance from step spread: {N * eta**2:.1f} mV^2")
print(f"Variance from count spread: {eta**2 * N:.1f} mV^2")
print(f"Simulated mean, sd: {shifts.mean():.2f}, {shifts.std():.2f} mV")
print(f"Probability of zero shift: {p_zero:.3e}")
print(f"Skewness, formula and quadrature: {skew:.4f}, {skew_quad:.4f}")
print(f"P(shift > {limit:.0f} mV), model: {tail:.3e}")
print(f"P(shift > {limit:.0f} mV), simulation: {tail_sim:.3e}")
print(f"P(shift > {limit:.0f} mV), Gaussian: {tail_gauss:.3e}")
print(f"Tail ratio model/Gaussian: {tail / tail_gauss:.2f}")
print(f"P(shift < 0), Gaussian: {norm.cdf(0, m, s):.4f}")
print(f"Equal steps instead: step {eta_equal:.2f} mV, number {N_equal:.2f}")
print(f"Devices in sample: {M}")
print(f"Relative standard error of each estimate: {100 * rel_error:.1f} %")
print(f"Simulated log scatter, step: {100 * scatter_eta:.1f} %")
print(f"Simulated log scatter, number: {100 * scatter_N:.1f} %")
print(f"Approx. 95 % range of step: {eta * low:.2f} to {eta * high:.2f} mV")
print(f"Approx. 95 % range of number: {N * low:.2f} to {N * high:.2f}")
print(f"Readout noise per reading: {noise:.1f} mV")
print(f"Noise-corrected: step {eta_noise:.3f} mV, number {N_noise:.3f}")
print(f"Relative spread of expected count: {100 * spread:.0f} %")
print(f"Spread-corrected: step {eta_spread:.3f} mV, number {N_spread:.3f}")
print(f"Channel length, width: {length * 1e9:.0f}, {width * 1e9:.0f} nm")
print(f"Gate area: {area * 1e18:.0f} nm^2")
print(f"Equivalent oxide thickness: {eot * 1e9:.1f} nm")
print(f"Oxide relative permittivity: {kappa_ox:.0f}")
print(f"Physical oxide thickness: {thickness * 1e9:.2f} nm")
print(f"Oxide capacitance: {C_ox * 100:.3f} uF/cm^2")
print(f"Charge-sheet step: {sheet_step:.3f} mV")
print(f"Inferred step / charge-sheet step: {eta / sheet_step:.3f}")
print(f"Effective trap density: {trap_density * 1e-4:.3e} cm^-2")
print(f"Overdrive: {overdrive:.2f} V")
print(f"Channel electron density: {n_channel * 1e-4:.3e} cm^-2")
print(f"Quantum capacitance: {C_q * 100:.2f} uF/cm^2")
print(f"Thermal energy at 300 K: {1e3 * kT / q:.2f} meV")
print(f"Level shift per filled trap in channel plane: {1e3 * u * kT / q:.3f} meV")
print(f"Repulsion u (level shift / kT): {u:.5f}")
print(f"Count variance / mean with repulsion: {fano_rep:.4f}")
print(f"Estimate 1/(1+Nu): {1 / (1 + N * u):.4f}")
print(f"Repulsion-corrected: step {eta_rep:.3f} mV, number {N_rep:.3f}")
print(f"Oxide field from channel charge: {field * 1e-8:.3f} MV/cm")
print(f"Tunnelling decay constant: {decay * 1e-9:.3f} nm^-1")
print(f"log10 of direct tunnelling factor: {log_tunnel:.1f}")
print("OK")
```

It prints:

```
Mean shift: 40.0 mV
Standard deviation of shift: 20.0 mV
Variance of shift: 400.0 mV^2
Variance over mean: 10.00 mV
Inferred mean step: 5.000 mV
Inferred mean trap number: 8.000
Variance from step spread: 200.0 mV^2
Variance from count spread: 200.0 mV^2
Simulated mean, sd: 39.99, 20.00 mV
Probability of zero shift: 3.355e-04
Skewness, formula and quadrature: 0.7500, 0.7500
P(shift > 100 mV), model: 7.680e-03
P(shift > 100 mV), simulation: 7.632e-03
P(shift > 100 mV), Gaussian: 1.350e-03
Tail ratio model/Gaussian: 5.69
P(shift < 0), Gaussian: 0.0228
Equal steps instead: step 10.00 mV, number 4.00
Devices in sample: 100
Relative standard error of each estimate: 15.0 %
Simulated log scatter, step: 14.9 %
Simulated log scatter, number: 14.9 %
Approx. 95 % range of step: 3.73 to 6.71 mV
Approx. 95 % range of number: 5.96 to 10.73
Readout noise per reading: 3.0 mV
Noise-corrected: step 4.775 mV, number 8.377
Relative spread of expected count: 20 %
Spread-corrected: step 4.200 mV, number 9.524
Channel length, width: 50, 40 nm
Gate area: 2000 nm^2
Equivalent oxide thickness: 2.0 nm
Oxide relative permittivity: 20
Physical oxide thickness: 10.26 nm
Oxide capacitance: 1.727 uF/cm^2
Charge-sheet step: 4.640 mV
Inferred step / charge-sheet step: 1.078
Effective trap density: 4.000e+11 cm^-2
Overdrive: 0.50 V
Channel electron density: 5.388e+12 cm^-2
Quantum capacitance: 26.29 uF/cm^2
Thermal energy at 300 K: 25.85 meV
Level shift per filled trap in channel plane: 0.286 meV
Repulsion u (level shift / kT): 0.01106
Count variance / mean with repulsion: 0.9191
Estimate 1/(1+Nu): 0.9187
Repulsion-corrected: step 5.211 mV, number 7.676
Oxide field from channel charge: 0.487 MV/cm
Tunnelling decay constant: 3.240 nm^-1
log10 of direct tunnelling factor: -28.9
OK
```
